# Built-in potential of a p-n junction in the freeze-out limit

## 1. Premises and conventions

- **Crystal.** The junction lies inside one semiconductor. The gap $E_g(T)$ is the same on both sides and has a finite limit $E_g(0)$.
- **Potential.** $q>0$ is the elementary charge. Both band edges follow the electrostatic potential $\phi(x)$ as $-q\phi(x)$.
- **Equilibrium.** Temperature $T$ and Fermi level $E_F$ are uniform. $k$ is Boltzmann's constant.
- **Bulk.** Far from the junction each side is uniform and neutral.
- **Bands.** Both bands are parabolic, with density-of-states masses $m_n$ and $m_p$ that count all valleys and subbands.
- **Dopants.** They do not interact. A donor binds no electron or one; the bound electron has $g_D$ states at energy $E_c-E_D$. An acceptor binds no hole or one; the bound hole has $g_A$ states, and the acceptor level is $E_v+E_A$. Excited bound states are left out. $E_D$, $E_A$, $g_D$, $g_A$ do not depend on $T$, and $E_g>E_D+E_A$.
- **Concentrations.** The n side has $N_D$ donors and $C_n$ compensating acceptors, $0\le C_n<N_D$. The p side has $N_A$ acceptors and $C_p$ compensating donors, $0\le C_p<N_A$. "Uncompensated" means $C=0$ on that side.

The unknowns are the bulk distances of the Fermi level from the majority band:

$$\delta_n=(E_c-E_F)_{\text{n bulk}},\qquad \delta_p=(E_F-E_v)_{\text{p bulk}}.$$

## 2. Built-in potential from the two Fermi levels

Define $V_{bi}=\phi(\text{n bulk})-\phi(\text{p bulk})$. Since $E_c$ shifts by $-q\phi$,

$$qV_{bi}=E_c(\text{p bulk})-E_c(\text{n bulk}).$$

Measured from the common $E_F$, the first term is $E_g-\delta_p$ and the second is $\delta_n$. Hence

$$qV_{bi}=E_g-\delta_n-\delta_p. \tag{1}$$

The task reduces to one neutral bulk at a time. The n side is worked out; the p side follows by exchanging electrons and holes.

## 3. Free electrons

With energy $E$ measured from $E_c$, the density of states is $\frac{1}{2\pi^2}(2m_n/\hbar^2)^{3/2}\sqrt{E}$. Multiply by the Fermi function, integrate, and set $t=E/kT$:

$$n=N_c\,F(-\delta_n/kT),\qquad F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt t\,dt}{e^{t-\eta}+1},\qquad N_c=2\left(\frac{m_nkT}{2\pi\hbar^2}\right)^{3/2}. \tag{2}$$

Put $y=e^{\eta-t}$. The Fermi factor is $y/(1+y)$, and for $y>0$

$$y-y^2<\frac{y}{1+y}<y .$$

With $\frac{2}{\sqrt\pi}\int_0^\infty\sqrt t\,e^{-at}dt=a^{-3/2}$ this integrates to

$$e^{\eta}-2^{-3/2}e^{2\eta}<F(\eta)<e^{\eta}. \tag{3}$$

So the Boltzmann form

$$n=N_c\,e^{-\delta_n/kT} \tag{4}$$

has a relative error that vanishes when $\delta_n/kT\to\infty$. Section 7 shows that this condition is met as $T\to0$.

## 4. Ionised donors

A donor has one empty configuration of weight 1 and $g_D$ occupied ones. Relative to $E_F$, the bound electron has energy $E_c-E_D-E_F=\delta_n-E_D$. The grand partition sum is therefore

$$Z=1+g_D\,e^{(E_D-\delta_n)/kT},$$

and the ionised fraction is $1/Z$. By (4), $e^{-\delta_n/kT}=n/N_c$, so that

$$N_D^+=\frac{N_D\,n_1}{n+n_1},\qquad n_1=\frac{N_c}{g_D}\,e^{-E_D/kT}. \tag{5}$$

Since $n_1$ contains $e^{-E_D/kT}$, it goes to zero as $T\to0$.

## 5. Neutrality and its solution

Leave out holes on the n side and take every compensating acceptor as ionised; Section 7 justifies both steps in the limit. Neutrality then reads

$$n+C_n=\frac{N_D\,n_1}{n+n_1}. \tag{6}$$

Multiplying out gives

$$n^2+(C_n+n_1)\,n-(N_D-C_n)\,n_1=0. \tag{7}$$

The constant term is negative, so (7) has one positive root. Introduce

$$s=\sqrt{(N_D-C_n)\,n_1},\qquad \theta=\frac{C_n+n_1}{s}. \tag{8}$$

Dividing (7) by $s^2$ gives $(n/s)^2+\theta\,(n/s)-1=0$, whose positive root is

$$\frac ns=\frac{\sqrt{\theta^2+4}-\theta}{2}=e^{-\operatorname{asinh}(\theta/2)} .$$

The last form follows from $e^{-\operatorname{asinh}u}=\sqrt{1+u^2}-u$ with $u=\theta/2$.

Now use $\delta_n=kT\ln(N_c/n)$ from (4). Because

$$\frac{N_c}{s}=\sqrt{\frac{g_DN_c}{N_D-C_n}}\;e^{E_D/2kT},$$

the Fermi level is

$$\delta_n=\frac{E_D}{2}-\frac{kT}{2}\ln\frac{N_D-C_n}{g_DN_c}+kT\operatorname{asinh}\frac\theta2. \tag{9}$$

This holds for any compensation $0\le C_n<N_D$ within (4) and (6). For $n_1\ll N_D-C_n$, the two freeze-out laws are its limits at small and large $\theta$.

## 6. The two freeze-out laws

**Uncompensated side, $C_n=0$.** Here $\theta=\sqrt{n_1/N_D}\to0$. Since $0<\operatorname{asinh}(\theta/2)<\theta/2$, the last term of (9) is below $kT\theta/2$ and drops out:

$$\delta_n=\frac{E_D}{2}-\frac{kT}{2}\ln\frac{N_D}{g_DN_c}. \tag{10}$$

**Compensated side, $C_n>0$ fixed.** Now $s\to0$ while the numerator of $\theta$ tends to $C_n$, so $\theta\to\infty$. Write

$$\operatorname{asinh}\frac\theta2=\ln\theta+\ln\frac{1+\sqrt{1+4/\theta^2}}{2}.$$

From $\sqrt{1+u}\le1+u/2$ and $\ln(1+u)\le u$, the second logarithm lies between 0 and $1/\theta^2$ and drops out. What remains is

$$\delta_n=kT\ln\frac{N_c\,\theta}{s}=kT\ln\frac{N_c\,(C_n+n_1)}{(N_D-C_n)\,n_1}.$$

Replacing $C_n+n_1$ by $C_n$ changes this by at most $kT\,n_1/C_n$, which vanishes too. Inserting $n_1$ gives

$$\delta_n=E_D-kT\ln\frac{N_D-C_n}{g_DC_n}. \tag{11}$$

$N_c$ has cancelled. In (11) the number of ionised donors is fixed at $C_n$, and $E_F$ adjusts to the donor occupation alone.

**Limits.** $N_c\propto T^{3/2}$ and $T\ln T\to0$, so the logarithmic terms vanish in both cases:

$$\delta_n\to\begin{cases}E_D/2,& C_n=0,\\ E_D,& C_n>0.\end{cases} \tag{12}$$

Without compensation $E_F$ ends halfway between the donor level and $E_c$. With compensation it ends on the donor level.

**Order of limits.** Letting $T\to0$ first and $C_n\to0$ afterwards gives $E_D$; the reverse order gives $E_D/2$. At finite $T$ with $n_1\ll N_D-C_n$, the part $n_1/s=\sqrt{n_1/(N_D-C_n)}$ of $\theta$ is small, so $\theta$ measures $C_n/s$ and decides between the laws. For $n_1\ll C_n\ll N_D$ the border $\theta=1$ lies at

$$C_n\simeq\sqrt{N_Dn_1}, \tag{13}$$

which is the electron concentration of the uncompensated side. Law (10) needs a compensation far below this value, law (11) one far above it.

## 7. The omitted terms vanish in the limit

Complete neutrality is $L=R$, with $L=n+C_n^-$ and $R=N_D^++p$. As $\delta_n$ grows, $n$ and $C_n^-$ do not increase, $n$ strictly falls, and $N_D^+$ and $p$ rise. The complete equation therefore has a single root.

The terms left out have these relative sizes at the root of (6):

- **Boltzmann form.** By (3) the relative error of $n$ is below $2^{-3/2}e^{-\delta_n/kT}$. It vanishes because $\delta_n$ tends to a positive value.
- **Holes.** $p=N_ve^{-(E_g-\delta_n)/kT}$, where $N_v$ is (2) with $m_p$. If $C_n=0$, then $N_D^+=n$ and $p/n=(N_v/N_c)\,e^{-(E_g-2\delta_n)/kT}$. This vanishes because $2\delta_n\to E_D<E_g$. If $C_n>0$, then $N_D^+\ge C_n$ and $p/C_n$ vanishes because $\delta_n\to E_D<E_g$.
- **Neutral compensating acceptors.** Their ratio to ionised ones is $g_Ae^{-(E_g-E_A-\delta_n)/kT}$. It vanishes because $E_g>E_D+E_A$.

Now shift $\delta_n$ from the root of (6) by $+\epsilon kT$, with a small fixed $\epsilon>0$. The left side of (6) does not increase. With $A=N_D/N_D^+-1$ at the root, the right side grows by the factor

$$\frac{1+A}{1+Ae^{-\epsilon}} .$$

As $T\to0$, $A$ tends to infinity for $C_n=0$ and to $(N_D-C_n)/C_n>0$ otherwise, so the factor stays above 1 by a fixed amount. The vanishing corrections cannot undo this, and $R>L$ at low enough $T$. A shift by $-\epsilon kT$ gives $R<L$ in the same way. The complete root thus lies within $\epsilon kT$ of the root of (6), and (12) stands.

## 8. The p side

Exchange electrons and holes, and with them $E_D,g_D,N_c,N_D,C_n$ for $E_A,g_A,N_v,N_A,C_p$:

$$\delta_p=\frac{E_A}{2}-\frac{kT}{2}\ln\frac{N_A}{g_AN_v}\quad(C_p=0), \tag{14}$$

$$\delta_p=E_A-kT\ln\frac{N_A-C_p}{g_AC_p}\quad(C_p>0). \tag{15}$$

## 9. Result for the junction

Insert the laws in (1). With both sides uncompensated,

$$qV_{bi}=E_g-\frac{E_D+E_A}{2}+\frac{kT}{2}\ln\frac{N_DN_A}{g_Dg_AN_cN_v}. \tag{16}$$

With both sides compensated,

$$qV_{bi}=E_g-E_D-E_A+kT\ln\frac{(N_D-C_n)(N_A-C_p)}{g_Dg_AC_nC_p}. \tag{17}$$

Each side contributes separately to (1), so mixed junctions follow at once:

| n side | p side | $qV_{bi}$ as $T\to0$ |
|---|---|---|
| uncompensated | uncompensated | $E_g(0)-(E_D+E_A)/2$ |
| compensated | uncompensated | $E_g(0)-E_D-E_A/2$ |
| uncompensated | compensated | $E_g(0)-E_D/2-E_A$ |
| compensated | compensated | $E_g(0)-E_D-E_A$ |

**Contrast with complete ionisation.** Inserting $n=N_D-C_n$ in the Boltzmann form (4), and $p=N_A-C_p$ in its hole counterpart, gives

$$qV_{\text{full}}=E_g-kT\ln\frac{N_cN_v}{(N_D-C_n)(N_A-C_p)}. \tag{18}$$

By (6) with $N_D^+<N_D$, $n$ is smaller than $N_D-C_n$, and likewise for $p$. In the Boltzmann form smaller carrier concentrations mean larger $\delta_n$ and $\delta_p$, so (18) overestimates $V_{bi}$.

**Approach to the uncompensated limit.** Let $T_0$ be the temperature at which $g_DN_c=N_D$. Then $g_DN_c/N_D=(T/T_0)^{3/2}$, and (10) becomes

$$\delta_n-\frac{E_D}{2}=\frac34\,kT\ln\frac{T}{T_0}. \tag{19}$$

The deviation is positive above $T_0$ and negative below. Its derivative is $\frac34k\,[\ln(T/T_0)+1]$, so the minimum lies at $T=T_0/e$ and equals $-\frac34kT_0/e$. Within (10), cooling carries $E_F$ from below the midpoint to above it, and then back to it.

## 10. Illustration: a Si:P and Si:B junction at 20 K

**Inputs.** The gap is $E_g$ = 1.12 eV, a compiled value for silicon at 300 K (Wing 2021). The model assumes that it also holds at 20 K. All other parameters are assumed:

- $E_D$ = 45 meV and $E_A$ = 45 meV;
- $g_D$ = 2 and $g_A$ = 4;
- $m_n$ = 1.1 and $m_p$ = 0.6 electron masses;
- $N_D$ = 10¹⁶ cm$^{-3}$ and $N_A$ = 2 × 10¹⁶ cm$^{-3}$;
- in the compensated case, $C_n$ = 10¹⁴ cm$^{-3}$ and $C_p$ = 10¹⁴ cm$^{-3}$.

**Scales.** $kT$ = 1.72 meV. Equation (2) gives $N_c$ = 4.98 × 10¹⁷ cm$^{-3}$ and $N_v$ = 2.01 × 10¹⁷ cm$^{-3}$.

**Which law applies.** The border (13) lies at 1.07 × 10¹¹ cm$^{-3}$ on the n side, a fraction 1.07 × 10⁻⁵ of the donors. Its counterpart on the p side is 6.78 × 10¹⁰ cm$^{-3}$. On the n side $n_1\ll N_D-C_n$, and the corresponding condition holds on the p side. The assumed compensation gives $\theta$ = 941 on the n side and 1480 on the p side, so (11) and (15) apply. With $C_n=C_p=0$, (10) and (14) apply.

**Values of the model.**

| Case | $\delta_n$ (meV) | $\delta_p$ (meV) | $V_{bi}$ (V) | $T\to0$ expression (V) |
|---|---|---|---|---|
| uncompensated | 26.5 | 25.7 | 1.068 | 1.075 |
| compensated | 38.3 | 38.3 | 1.043 | 1.030 |

The last column uses the same fixed $E_g$.

The uncompensated value lies below its limit because $g_DN_c>N_D$ and $g_AN_v>N_A$ at this temperature. The compensated value lies above its limit because both ratios $(N_D-C_n)/(g_DC_n)$ and $(N_A-C_p)/(g_AC_p)$ exceed 1.

Compensation lowers the built-in potential of the model by 24.4 mV. The gap cancels in this difference. The Boltzmann expression (18) for complete ionisation, taken without compensation, gives 1.109 V, which is 41.4 mV above the uncompensated freeze-out value.